# Does perfect synergy prove that an etch cycle is self-limiting?

## Question

I am developing a two-step cyclic etch for tungsten. An oxygen plasma oxidises the surface for 30 s, then a halide vapour removes the oxide for 60 s. The plasma alone removes no tungsten, and neither does the vapour alone. Together they remove about 0.4 nm per cycle, so the synergy is 100 %.

May I conclude that the cycle is self-limiting, so that a longer plasma step would leave the etch per cycle unchanged? If not, is there a definite cycle with zero removal in each single step for which the conclusion fails, and what should I measure instead?

## Answer

No. Synergy and self-limitation concern different parts of the exposure plane, and a cycle that grows its modified layer by diffusion separates them.

### What the synergy number contains

Let $E(t_1,t_2)$ be the depth of metal removed in one cycle, with plasma exposure $t_1$ and vapour exposure $t_2$. Depth is counted in metal atoms that have left the sample, divided by their density in the metal. Write

$$\alpha=E(t_1,0),\qquad \beta=E(0,t_2),\qquad \mathrm{EPC}=E(t_1,t_2),$$

$$S=1-\frac{\alpha+\beta}{\mathrm{EPC}} .$$

Here EPC is the etch per cycle. If $S=1$, then $\alpha+\beta=0$, and since neither term can be negative, both vanish. That is all the number says: $E$ is zero at one point on each axis of the $(t_1,t_2)$ plane.

Self-limitation of the modification step is a statement about the interior. It says that $E$ approaches a finite plateau as $t_1$ grows, when $t_2$ is long enough to remove everything that was modified. Zeros on the axes put no bound on the interior.

### A cycle with $S=1$ and no plateau

Take a thick metal with a clean surface and make two premises. The oxide is involatile, so oxidation alone removes no metal and $\alpha=0$. The vapour attacks oxide but not metal, so $\beta=0$. These are idealisations, relaxed below.

During oxidation, the oxidant dissolves at the outer surface of the oxide with fixed concentration $C_0$, diffuses through the thickness $X$ with diffusivity $D$, and reacts at the metal with rate constant $k$. If its profile adjusts quickly compared with the growth, the same flux $J$ crosses the oxide and enters the reaction:

$$J=\frac{D(C_0-C_i)}{X}=kC_i ,$$

where $C_i$ is the concentration at the metal. The second equality gives $C_i=J/k$. Inserting this in the first gives $JX/D=C_0-J/k$, hence

$$J=\frac{C_0}{X/D+1/k}.$$

Each unit volume of new oxide binds $N$ oxidant atoms, so $N\,dX/dt=J$. With $\varepsilon=C_0/N$,

$$\frac{dX}{dt}=\frac{\varepsilon}{X/D+1/k}. \tag{1}$$

Separate the variables and integrate from $X=0$ at $t=0$:

$$\frac{X^2}{2D}+\frac{X}{k}=\varepsilon t .$$

Multiplication by $2D$ gives

$$X^2+AX=Bt,\qquad A=\frac{2D}{k},\qquad B=2D\varepsilon, \tag{2}$$

and the positive root is

$$X(t)=\frac{-A+\sqrt{A^2+4Bt}}{2}.$$

For $X\ll A$ the reaction controls the growth and $X\approx Bt/A=\varepsilon kt$. For $X\gg A$ diffusion controls it and $X\approx\sqrt{Bt}$.

Let one volume of metal become $R$ volumes of oxide. If the vapour strips oxide at a rate $w$, it needs a time $X/w$ to finish. For every $t_1$, choose $t_2\ge X(t_1)/w$. The cycle then ends on bare metal, the next one starts as this one did, and

$$\mathrm{EPC}=\frac{X(t_1)}{R}\;\longrightarrow\;\frac{\sqrt{Bt_1}}{R}\qquad(t_1\to\infty). \tag{3}$$

This has no upper bound, while $S=1$ at every exposure. The growth rate does tend to zero, because a thicker oxide is a longer path for the oxidant. A vanishing slope is therefore not a plateau either.

### Numbers

Take $D=5\ \mathrm{nm^2/s}$, $k=10$ nm/s, $\varepsilon=0.01$ and $R=3.3$. Then $A=2\times5/10=1$ nm and $B=2\times5\times0.01=0.1\ \mathrm{nm^2/s}$. At 30 s,

$$X=\frac{-1+\sqrt{1+12}}{2}=1.30\ \mathrm{nm},\qquad \mathrm{EPC}=\frac{1.30}{3.3}=0.395\ \mathrm{nm}.$$

At 3000 s,

$$X=\frac{-1+\sqrt{1+1200}}{2}=16.8\ \mathrm{nm},\qquad \mathrm{EPC}=5.10\ \mathrm{nm}.$$

With $w=0.5$ nm/s, the thicker oxide clears in 34 s, within your 60 s step. A hundredfold exposure has raised the EPC about thirteenfold, and the synergy is 100 % at both ends.

### What does make a step self-limiting

Suppose that the growth rate depends on the present depth alone, $dX/dt=v(X)$. The time needed to reach a depth $X_1$ is

$$t(X_1)=\int_0^{X_1}\frac{dX}{v(X)}. \tag{4}$$

If $v$ is continuous and positive at every depth, it has a positive minimum on the interval from 0 to $X_1$. The integral is then finite, so every depth is reached in a finite time. A plateau needs a depth $X_s$ at which $v$ vanishes. If $v$ falls to zero linearly there, the integral diverges and $X$ approaches $X_s$ without passing it.

Two other laws show the difference.

- **Saturating:** $v=(X_s-X)/\tau_s$ gives $X=X_s(1-e^{-t/\tau_s})$. The rate has a zero, and there is a plateau.
- **Logarithmic:** $v=(L/\tau)e^{-X/L}$. Equation (4) gives $t=\tau(e^{X/L}-1)$, so $X=L\ln(1+t/\tau)$. The rate becomes exponentially small but has no zero, and there is no plateau.

Now match all three laws at 30 s, with the same $R$ and complete removal. I take $\tau=1$ s and $\tau_s=5$ s; matching then fixes $L=0.379$ nm and $X_s=1.306$ nm. The EPC in nm is:

| $t_1$ (s) | parabolic | logarithmic | saturating |
|---|---|---|---|
| 30 | 0.395 | 0.395 | 0.395 |
| 60 | 0.606 | 0.473 | 0.396 |
| 300 | 1.515 | 0.656 | 0.396 |
| 3000 | 5.099 | 0.920 | 0.396 |

In the first row all three cycles have the same EPC and the same perfect synergy. Your data are that first row.

### What to measure

Vary $t_1$ over a wide range with removal complete at every point, and look at the logarithmic slope $p=d\ln\mathrm{EPC}/d\ln t_1$. For the diffusion model, differentiating (2) gives $(2X+A)\,dX/dt=B$. Since $R$ cancels,

$$p=\frac{t}{X}\frac{dX}{dt}=\frac{Bt}{X(2X+A)}=\frac{X^2+AX}{X(2X+A)}=\frac{X+A}{2X+A}. \tag{5}$$

This equals $\tfrac12+A/[2(2X+A)]$, which is greater than $\tfrac12$. It falls from 1 in the reaction-controlled limit towards $\tfrac12$ in the diffusion-controlled one. In the example it is 0.64 at 30 s and 0.51 at 3000 s. Integrating $p$ over $\ln t$ from $t$ to $2t$ gives

$$\ln\frac{\mathrm{EPC}(2t)}{\mathrm{EPC}(t)}>\tfrac12\ln2 ,$$

so in this model doubling the exposure raises the EPC by more than 41 %. From 30 to 60 s the ratio is 1.54, against 1.0025 for the saturating law.

The logarithmic law is harder to recognise. Its ratio for the same doubling is 1.20, and it drifts towards 1 at longer times, because each late decade adds a nearly fixed amount, $L\ln10/R=0.265$ nm, to a growing total. Space the exposures evenly in $\ln t_1$ and plot EPC against $\ln t_1$: a plateau is flat there, whereas logarithmic growth becomes a straight rising line. Measurements over a finite range bound the change within that range; extending the plateau beyond it requires a reason for the growth to stop, such as a zero of $v(X)$.

### A small leak makes the score misleading

Suppose that the vapour attacks bare metal slowly, at a rate $b$. In the full cycle it first spends a time $X/w$ on the oxide and then has $t_2-X/w$ left for the metal. In the vapour-only experiment it has all of $t_2$. Hence, with $\alpha=0$ and $t_2\ge X/w$,

$$\mathrm{EPC}=\frac{X}{R}+b\left(t_2-\frac{X}{w}\right),\qquad \beta=bt_2,\qquad S=1-\frac{bt_2}{\mathrm{EPC}}. \tag{6}$$

At fixed $t_2$ the EPC rises with $X$ if $1/R>b/w$, and $S$ then rises too. For $b=0.001$ nm/s and $t_2=60$ s, the condition reads $0.303>0.002$ and $\beta=0.060$ nm. At 30 s of plasma,

$$\mathrm{EPC}=0.395+0.001\,(60-2.6)=0.452\ \mathrm{nm},\qquad S=1-\frac{0.060}{0.452}=86.7\,\% .$$

At 3000 s the EPC is 5.126 nm and $S=98.8\,\%$. The leak has not improved. The unbounded part of the etch has grown and diluted it, so here a better synergy results from the lack of saturation.

### A short removal step can imitate a plateau

The opposite error is also possible. Let the vapour step last 10 s, so that it strips at most $d=wt_2=5$ nm of oxide, and set $b=0$ again. Once the oxide exceeds 5 nm, each cycle removes $d/R=5/3.3=1.515$ nm of metal, whatever the plasma exposure.

The surplus oxide stays behind. Let $X_r$ be the thickness left at the end of a settled cycle. The next plasma step must grow it from $X_r$ to $X_r+d$ in the time $t_1$. Integrating (1) between these limits gives

$$(X_r+d)^2+A(X_r+d)-X_r^2-AX_r=Bt_1 .$$

The terms $X_r^2$ and $AX_r$ cancel, which leaves $2X_rd+d^2+Ad=Bt_1$, or

$$X_r=\frac{Bt_1-d^2-Ad}{2d}. \tag{7}$$

This is positive when $Bt_1>d^2+Ad$, which here means $t_1>300$ s. For 3000 s, $X_r=(300-25-5)/10=27$ nm; for 6000 s it is 57 nm. The EPC is 1.515 nm in both cases. The curve against $t_1$ is flat, the synergy is 100 %, and the modification is still not self-limiting. The flatness belongs to the removal dose. To expose it, lengthen $t_2$ at fixed $t_1$, or look for oxide left at the end of the cycle.

### Count atoms, not total thickness

Oxidation turns a metal depth $X/R$ into an oxide thickness $X$. A gauge that reads the total thickness of metal plus oxide therefore sees the plasma-only sample swell by

$$X-\frac{X}{R}=(R-1)\,\mathrm{EPC},$$

which is 0.91 nm at 30 s. Booked as removal, this gives $\alpha=-(R-1)\,\mathrm{EPC}$. With $\beta=0$, the apparent synergy is $S=1+(R-1)=R$, or 330 %. The argument that $S=1$ forces both single steps to zero also fails, because a negative $\alpha$ can cancel a positive $\beta$.

### How far the model can be trusted

The parameters are round values, meant to lie roughly in the regime of tungsten oxidised by an oxygen plasma near 550 K. They are not fitted to a reactor, and 3000 s is far longer than a practical plasma step; it is there to display the trend. One assumption that can move the numbers strongly is that the oxidant is neutral. A plasma can charge the oxide surface, and a charged oxidant then drifts as well as diffuses.

For a potential drop $V$ that drives it inwards, let $u=qV/k_BT$, where $q$ is its charge, $k_B$ Boltzmann's constant and $T$ the temperature. Neglecting space charge, so that the field is uniform,

$$J=-D\frac{dc}{dx}+\frac{Du}{X}c .$$

Multiplying by $e^{-ux/X}$ turns this into

$$\frac{d}{dx}\left(c\,e^{-ux/X}\right)=-\frac{J}{D}e^{-ux/X}.$$

Integrate from the surface, where $c=C_0$, to the metal, where $c=J/k$:

$$\frac{J}{k}e^{-u}-C_0=-\frac{JX}{D}\,\frac{1-e^{-u}}{u}.$$

With $F=u/(1-e^{-u})$, this gives

$$J=\frac{C_0}{X/(DF)+e^{-u}/k}. \tag{8}$$

The form is that of the neutral case, with $B$ replaced by $BF$ and $A$ by $AFe^{-u}$. With $V$ fixed and the field uniform, the growth is still parabolic and unbounded. For a singly charged oxidant, 1 V and $k_BT=0.0474$ eV, $F=21$. If removal is complete, the EPC becomes 2.4 nm at 30 s and 24 nm at 3000 s, about six and five times the neutral values. The thicker oxide, 80 nm, would need about 160 s of vapour instead of 60 s.

Those figures hold only if other charge in the oxide balances that of the oxidant locally. With $\varepsilon=0.01$ there are about 0.57 oxidant ions per $\mathrm{nm^3}$. If they kept this density, unbalanced, throughout 8 nm of oxide with a relative permittivity of 20, they would change the field by about 4 V/nm, against an applied 0.13 V/nm. Neglecting space charge is then wrong, and more so in thicker oxide.

Thin oxide raises a second doubt. Drift is linear in the field when the energy gained over half an atomic hop is small compared with $k_BT$. For a hop of 0.3 nm, the two are equal at $X=0.3u/2=3.2$ nm. The neutral model has 1.3 nm of oxide at 30 s, where 1 V would mean 7.7 MV/cm, a field that the oxide may not sustain. The early growth law is therefore uncertain, and the example illustrates the logic without predicting an etch rate.

The following corrections, at the sizes assumed here, are smaller:

- **Quasi-steady diffusion.** Solving the time-dependent diffusion problem with a moving interface gives an oxide 0.17 % thinner at 3000 s than (2). With $\varepsilon$ ten times larger, at the same $A$ and $B$, the difference is 1.65 %.
- **Temperature.** If $D$ has an activation energy of 1 eV, with $k$ and $\varepsilon$ held fixed, 10 K more raises the EPC at 3000 s by 20 %.
- **Oxidant supply.** For an oxygen-atom density of $10^{14}\ \mathrm{cm^{-3}}$, the initial growth uses about $3\times10^{-4}$ of the atoms that strike the surface.
- **Sputtering.** An assumed 10 ions per $\mathrm{nm^2}$ and second, each removing $10^{-5}$ tungsten atoms, take away 0.005 nm of metal in 3000 s, against an EPC of 5.1 nm.

Sputtering changes the limit of very long exposure. If it thins the oxide at a constant rate $s$, then $dX/dt=B/(2X+A)-s$. For $B/s>A$ this vanishes at $X=(B/s-A)/2$, which is 9.5 µm here. The oxide thickness is now bounded, but the metal loss is not: in the steady state, metal disappears at the rate $s/R$ for as long as the plasma is on. Moreover $\alpha>0$, so the synergy is no longer perfect.

Finally, "unbounded" presupposes a thick metal and an oxide whose transport properties do not change with thickness. A 50 nm film ends the growth when it is consumed, after 76 h in the neutral model. An oxide that became impermeable at some depth would give $v$ a zero and the step a real plateau. Whether yours does so is a question for the exposure series, with removal complete at every point. The numerical output below lists the values used here.

## Calculated quantities

```
Diffusivity D = 5.0 nm^2/s; interface k = 10.0 nm/s
Concentration ratio eps = 0.010; volume ratio R = 3.3
A = 1.000 nm; B = 0.100 nm^2/s
Initial oxide growth rate = 0.100 nm/s
Exposure 30 s: oxide = 1.303 nm, EPC = 0.395 nm
  matched laws, EPC: logarithmic 0.395 nm, saturating 0.395 nm
Exposure 60 s: oxide = 2.000 nm, EPC = 0.606 nm
  matched laws, EPC: logarithmic 0.473 nm, saturating 0.396 nm
Exposure 300 s: oxide = 5.000 nm, EPC = 1.515 nm
  matched laws, EPC: logarithmic 0.656 nm, saturating 0.396 nm
Exposure 3000 s: oxide = 16.828 nm, EPC = 5.099 nm
  matched laws, EPC: logarithmic 0.920 nm, saturating 0.396 nm
Log law: length = 0.3794 nm, time = 1.0 s
Saturating law: limit = 1.3060 nm, time = 5.0 s
Log-law EPC gain per late decade = 0.265 nm
EPC ratio, 60 s to 30 s, parabolic = 1.5352
EPC ratio, 60 s to 30 s, logarithmic = 1.1971
EPC ratio, 60 s to 30 s, saturating = 1.0025
Parabolic log-log slope at 30 s = 0.6387
Parabolic log-log slope at 3000 s = 0.5144
Oxide removal rate = 0.50 nm/s; time = 60 s
Time to clear oxide of 3000 s = 33.7 s
Ideal cycle, 30 s: EPC = 0.395 nm, S = 100.0 %
Ideal cycle, 3000 s: EPC = 5.099 nm, S = 100.0 %
Leak rate = 0.0010 nm/s; beta = 0.060 nm
Leaky cycle, 30 s: EPC = 0.452 nm, S = 86.7 %
Leaky cycle, 3000 s: EPC = 5.126 nm, S = 98.8 %
Truncated removal: 10 s, strips 5.0 nm oxide
  exposure 3000 s: EPC = 1.515 nm, left = 27.00 nm
  exposure 6000 s: EPC = 1.515 nm, left = 57.00 nm
Swelling at 30 s = 0.908 nm; gauge S = 330 %
Quasi-steady excess depth at 3000 s = 0.171 %
  same with eps ten times larger = 1.650 %
Temperature = 550 K; kT = 0.0474 eV
Potential drop = 1.0 V; drift factor on B = 21.10
Nonlinear-field length, hop 0.3 nm = 3.16 nm
Field at 30 s = 7.68 MV/cm; at 3000 s = 0.59 MV/cm
EPC with linear drift: 30 s 2.41 nm, 3000 s 24.11 nm
Sputter inputs: 10 ions/(nm^2 s), yield 1e-05
Metal sputtered in 3000 s = 0.0048 nm
Oxide bound set by sputtering = 9.54 um
O-atom density = 1.0e+14 cm^-3; demand/supply = 2.7e-04
+10 K at 1.0 eV: D factor = 1.458, EPC factor at 3000 s = 1.200
Time to oxidise a 50 nm film = 76.1 h
```
